# Viscous slip at a gas–solid wall: solution key

**Problem.** A simple gas is sheared between two parallel flat walls. A fraction $\sigma$ of the molecules striking a wall is re-emitted diffusely and the rest is reflected specularly. (a) Derive the velocity slip at a wall from the balance of tangential momentum. (b) Find the velocity profile and shear stress in a channel of height $H$ with one sliding wall. (c) Evaluate the result for a nitrogen-filled silicon microchannel.

## Premises and conventions

The wall at $y=0$ is at rest, and the gas occupies $0<y<H$. The wall at $y=H$ slides with speed $U$ in the $+x$ direction.

1. The flow is steady, and all gas properties depend on $y$ alone. There is no body force, and the mean velocity has an $x$ component alone.
2. The number density $n$ and temperature $T$ are uniform in the interior, with $p=nkT$. The molecular mass is $m$ and the viscosity is $\mu$.
3. In the interior, the velocity distribution has the first-order Chapman–Enskog form. The symbol $u(y)$ denotes the interior velocity profile, continued to the walls, and $\gamma=du/dy$.
4. Maxwell's closure: molecules arriving at a wall have the interior distribution, evaluated with the continued velocity at that wall.
5. The fraction $\sigma$, with $0<\sigma\le 1$, is independent of molecular velocity. Specular reflection reverses the normal velocity and preserves the tangential velocity. Diffuse re-emission is isotropic in the tangential directions in the wall's rest frame. The wall neither absorbs nor releases gas on balance.

The slip velocity at the lower wall is $u_s=u(0)$. It is a property of the continued interior profile.

## Part (a): the slip condition

### Step 1. Interior distribution and viscosity

Let $\mathbf v$ be the molecular velocity and $\mathbf c=\mathbf v-u\,\hat{\mathbf x}$ the velocity relative to the mean flow. The local Maxwellian is

$$f_0=n\left(\frac{m}{2\pi kT}\right)^{3/2}\exp\left(-\frac{mc^2}{2kT}\right).$$

For uniform temperature and simple shear, the first-order Chapman–Enskog distribution is

$$f=f_0\left[1-B(c)\,c_xc_y\,\gamma\right],$$

where $B$ depends on the speed $c$ alone. The correction is odd in $c_x$ and odd in $c_y$. It therefore contributes nothing to the density, the mean velocity or the mean kinetic energy.

The flux of $x$ momentum in the $+y$ direction is

$$P_{xy}=m\int c_xc_y f\,d^3c.$$

The Maxwellian part vanishes by oddness, so

$$P_{xy}=-m\gamma\int B(c)\,c_x^2c_y^2f_0\,d^3c.$$

Newton's law of viscosity, $P_{xy}=-\mu\gamma$, identifies

$$\mu=m\int B(c)\,c_x^2c_y^2f_0\,d^3c. \tag{1}$$

No explicit form of $B$ is needed below.

### Step 2. Momentum brought by incident molecules

Molecules approaching the lower wall have $v_y=c_y<0$. Their tangential velocity is $v_x=u_s+c_x$. The tangential momentum they bring to unit wall area in unit time is

$$M_i=m\int_{c_y<0}(u_s+c_x)(-c_y)f\,d^3c.$$

Expanding the product gives four terms. Two vanish because they are odd in $c_x$: the Maxwellian term containing $c_x$, and the shear correction multiplied by $u_s$. The two remaining terms are

$$M_i=mu_s\int_{c_y<0}(-c_y)f_0\,d^3c+m\gamma\int_{c_y<0}B(c)\,c_x^2c_y^2f_0\,d^3c.$$

**First term.** The integrals over $c_x$ and $c_z$ remove two normalised Gaussian factors. What remains is the incident number flux

$$J=n\sqrt{\frac{m}{2\pi kT}}\int_0^\infty w\,e^{-mw^2/(2kT)}\,dw=n\sqrt{\frac{kT}{2\pi m}}.$$

**Second term.** The integrand is even in $c_y$, so the half-space integral is half the integral in equation (1). This can be checked in spherical coordinates with the polar axis along $y$. The angular integral of $c_x^2c_y^2/c^4$ is $2\pi/15$ over the incident hemisphere and $4\pi/15$ over the full sphere, while the radial integral is the same in both cases.

Therefore

$$M_i=mJu_s+\frac{\mu\gamma}{2}. \tag{2}$$

The incident molecules thus carry half of the viscous momentum flux, plus the momentum associated with the slip velocity.

### Step 3. Momentum carried away

The specularly reflected fraction keeps its tangential momentum and carries away $(1-\sigma)M_i$. The diffusely emitted fraction carries away zero tangential momentum, because its tangential velocities are distributed isotropically about the resting wall. Hence

$$M_r=(1-\sigma)M_i.$$

The net tangential momentum delivered to unit wall area in unit time is

$$M_i-M_r=\sigma M_i. \tag{3}$$

### Step 4. Balance with the interior stress

Conservation of $x$ momentum in this steady flow gives

$$\frac{dP_{xy}}{dy}=0.$$

This relation also holds next to the wall, where the Chapman–Enskog form has not been assumed for the complete distribution. The momentum flux delivered to the wall therefore equals the interior flux towards it, $-P_{xy}=\mu\gamma$. With equations (2) and (3),

$$\sigma\left(mJu_s+\frac{\mu\gamma}{2}\right)=\mu\gamma.$$

Dividing by $\sigma$ and collecting the viscous terms gives

$$mJu_s=\mu\gamma\left(\frac1\sigma-\frac12\right)=\frac{2-\sigma}{2\sigma}\,\mu\gamma.$$

Since $n=p/(kT)$,

$$mJ=\frac{mp}{kT}\sqrt{\frac{kT}{2\pi m}}=p\sqrt{\frac{m}{2\pi kT}}.$$

It follows that

$$u_s=\frac{2-\sigma}{2\sigma}\,\frac{\mu}{p}\sqrt{\frac{2\pi kT}{m}}\;\gamma.$$

Using $\tfrac12\sqrt{2\pi}=\sqrt{\pi/2}$, we obtain the **Maxwell viscous slip condition**:

$$\boxed{u_s=\frac{2-\sigma}{\sigma}\,\lambda\left.\frac{du}{dy}\right|_{y=0},\qquad \lambda=\frac{\mu}{p}\sqrt{\frac{\pi kT}{2m}}} \tag{4}$$

### Step 5. Meaning of the two lengths

The length $\lambda$ is the viscosity-based mean free path, defined by the convention $\mu=\tfrac12\rho\bar v\lambda$. Here $\rho=mn$, and the mean thermal speed is $\bar v=\sqrt{8kT/(\pi m)}$. Solving this definition for $\lambda$ gives

$$\lambda=\frac{2\mu}{mn\bar v}=\frac{2\mu kT}{pm}\sqrt{\frac{\pi m}{8kT}}=\frac{\mu}{p}\sqrt{\frac{\pi kT}{2m}},$$

in agreement with equation (4).

Define the slip length by

$$\zeta=\frac{2-\sigma}{\sigma}\lambda.$$

Near the lower wall, the continued linear profile is $u=\gamma(y+\zeta)$. It reaches zero at $y=-\zeta$, a distance $\zeta$ behind the wall surface. For fully diffuse reflection, $\sigma=1$ and $\zeta=\lambda$. Because

$$\frac{d}{d\sigma}\left(\frac{2-\sigma}{\sigma}\right)=-\frac{2}{\sigma^2}<0,$$

a larger diffuse fraction gives a shorter slip length at fixed $\lambda$.

## Part (b): channel with one sliding wall

The interior stress $\mu\gamma$ is uniform by momentum conservation. The viscosity is uniform because $n$ and $T$ are uniform. Thus $\gamma$ is constant, and

$$u(y)=u_s+\gamma y,\qquad u_s=\zeta\gamma.$$

For the upper wall, use the frame moving with that wall. Let $y'=H-y$ be the distance from it, and let $w=U-u$ be the gas speed relative to it in the $-x$ direction. Both walls have the same $\sigma$, so equation (4) applies in these coordinates:

$$w(y'=0)=\zeta\frac{dw}{dy'}.$$

Since $dw/dy'=du/dy=\gamma$, this becomes

$$U-u(H)=\zeta\gamma.$$

Substituting $u(H)=\zeta\gamma+\gamma H$ gives $U=\gamma(H+2\zeta)$. Therefore

$$\gamma=\frac{U}{H+2\zeta},\qquad u_s=\frac{\zeta U}{H+2\zeta},\qquad \tau=\mu\gamma=\frac{\mu U}{H+2\zeta}. \tag{5}$$

If the gas velocity equalled the wall velocity at both surfaces, the stress would be $\tau_0=\mu U/H$. The ratio is

$$\frac{\tau}{\tau_0}=\frac{H}{H+2\zeta}.$$

Slip therefore lowers the shear stress at fixed $U$, $H$ and $\mu$.

## Part (c): nitrogen in a silicon microchannel

Consider a channel of height 1000 nm between silicon walls, filled with N₂ at 300 K and 100 kPa. One wall slides at 1 m/s. The molecular mass is 28.0 amu. The model uses an assumed viscosity of 1.8 × 10⁻⁵ Pa s and an assumed diffuse fraction $\sigma=$ 0.9 at both walls. The values below are results of this model.

**Mean free path.** The two factors in $\lambda$ are

- $\mu/p=$ 1.80 × 10⁻¹⁰ s
- $\sqrt{\pi kT/(2m)}=$ 374 m/s

Their product is $\lambda=$ 67.3 nm. The Knudsen number, defined here as $\lambda/H$, is 0.0673.

**Slip length.** The accommodation factor is $(2-\sigma)/\sigma=$ 1.22, which gives $\zeta=$ 82.3 nm.

**Flow quantities.** Equation (5) gives:

| Quantity | Value |
|---|---|
| Shear rate $\gamma$ | 8.59 × 10⁵ s⁻¹ |
| Slip velocity $u_s$ at each wall, relative to that wall | 0.0707 m/s |
| Shear stress $\tau$ with slip | 15.5 Pa |
| Shear stress $\tau_0$ without slip | 18.0 Pa |
| Ratio $\tau/\tau_0$ | 0.859 |

**Check of the velocity budget.** The speed difference across the gas is $\gamma H=$ 0.859 m/s. Adding the two slip velocities recovers the imposed wall speed of 1 m/s. The slip at each wall is less than a tenth of that speed.

**Answer to part (c):** the slip velocity is 0.0707 m/s at each wall, and the shear stress is 15.5 Pa.